# Generation lifetime in a depleted region is not the recombination lifetime: verification in Python

```python
"""
Result under test: a single trap level gives two different lifetimes.
  Depleted layer:  G = ni/tau_g,
                   tau_g = tau_p0*exp(E/kT) + tau_n0*exp(-E/kT)
  Low injection:   tau_r = (tau_n0*p0 + tau_p0*n0 + ni*tau_g)/(p0+n0)
E is trap energy minus intrinsic level Ei (eV); ni is the intrinsic density;
n0, p0 are equilibrium densities in the p-type base; cn, cp are capture
coefficients; Nt is trap density; tau_n0=1/(cn*Nt), tau_p0=1/(cp*Nt).
Trap degeneracy is absorbed in E. Lengths are in cm unless stated otherwise.
Material inputs are rough round values in the regime of a silicon diode.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

q = const.e
T = 300.0
kT = const.k * T / q
ni = 1e10
NA = 1e15
ND = 1e18
Nt = 1e12
cn = 1e-8
cp = 2.5e-9
gap = 1.12
Nc, Nv = 3e19, 2e19
eps_r = 11.7
eps = eps_r * const.epsilon_0 / 100.0
reverse_bias = 5.0
mobility_n = 1350.0
v_sat = 1e7
breakdown_field = 3e5
tunnel_mass = 0.25
B_rad = 5e-15
C_auger = 1e-30
p0 = NA
n0 = ni**2 / p0
tau_n0 = 1 / (cn * Nt)
tau_p0 = 1 / (cp * Nt)


def emission(E):
    """Emission rates fixed by zero net exchange in the doped equilibrium."""
    fermi = -kT * np.log(p0 / ni)
    empty_to_filled = np.exp((E - fermi) / kT)
    en = cn * n0 * empty_to_filled
    ep = cp * p0 / empty_to_filled
    return en, ep, Nt / (1 + empty_to_filled)


def net_rate(n, p, E):
    """Steady net recombination from the four microscopic processes."""
    en, ep, _ = emission(E)
    total = cn * n + en + cp * p + ep
    filled = (cn * n + ep) / total
    empty = (en + cp * p) / total
    return Nt * (cn * n * empty - en * filled)


def tau_g_rates(E):
    return -ni / net_rate(0.0, 0.0, E)


def tau_g_formula(E):
    return tau_p0 * np.exp(E / kT) + tau_n0 * np.exp(-E / kT)


def tau_r_formula(E):
    return (tau_n0*p0 + tau_p0*n0 + ni*tau_g_formula(E)) / (p0 + n0)


def decay_lifetime(E):
    """Slowest decay of the neutral carrier-plus-trap system."""
    en, ep, nt0 = emission(E)

    def derivative(dn, dnt):
        n, nt, p = n0 + dn, nt0 + dnt, p0 + dn + dnt
        electron_capture = cn * n * (Nt - nt) - en * nt
        hole_capture = cp * p * nt - ep * (Nt - nt)
        return np.array([-electron_capture,
                         electron_capture - hole_capture])

    h = 1e9
    jac = np.column_stack([
        (derivative(h, 0) - derivative(-h, 0)) / (2*h),
        (derivative(0, h) - derivative(0, -h)) / (2*h)])
    return -1 / np.max(np.linalg.eigvals(jac).real)


# Microscopic steady state against the closed recombination formula.
for E in (-0.2, 0.0, 0.15):
    for n, p in ((1e12, 1e15), (1e8, 1e9), (1e16, 1e16)):
        n1, p1 = ni*np.exp(E/kT), ni*np.exp(-E/kT)
        closed = (n*p-ni**2)/(tau_p0*(n+n1)+tau_n0*(p+p1))
        assert np.isclose(net_rate(n, p, E), closed, rtol=1e-7)

energies = np.array([-0.3, -0.2, -0.1, 0.0, 0.1, 0.2, 0.3])
decay = np.array([decay_lifetime(E) for E in energies])
for E, lifetime in zip(energies, decay):
    assert np.isclose(tau_g_rates(E), tau_g_formula(E), rtol=1e-9)
    # Trap storage, absent from the formula, is below one percent here.
    assert np.isclose(lifetime, tau_r_formula(E), rtol=0.01)
decay_error = np.max(np.abs(decay/tau_r_formula(energies)-1))

# Location and value of the minimum, then the exponential slope.
minimum = minimize_scalar(tau_g_rates, bounds=(-0.1, 0.1),
                          method="bounded", options={"xatol": 1e-9})
assert abs(minimum.x - 0.5*kT*np.log(tau_n0/tau_p0)) < 1e-6
assert np.isclose(minimum.fun, 2*np.sqrt(tau_n0*tau_p0), rtol=1e-8)
step = 1e-4
slope = kT*np.log(tau_g_rates(0.2+step)/tau_g_rates(0.2-step))/(2*step)
assert abs(slope-1) < 1e-3

# Trap energies at which the recombination lifetime has doubled.
double_up = brentq(lambda E: decay_lifetime(E)-2*tau_n0, 0.1, 0.4)
double_down = brentq(lambda E: decay_lifetime(E)-2*tau_n0, -0.4, -0.1)
# One meV allows for the small trap-storage correction.
assert abs(double_up-kT*np.log(p0*tau_n0/(ni*tau_p0))) < 1e-3
assert abs(double_down+kT*np.log(p0/ni)) < 1e-3

# Intrinsic level from equality of the Boltzmann carrier densities.
Ei_from_valence = brentq(
    lambda E: np.log(Nc/Nv)-(gap-E)/kT+E/kT, 0.0, gap)
Ei_shift = Ei_from_valence-gap/2
assert np.isclose(Ei_shift, 0.5*kT*np.log(Nv/Nc), rtol=1e-6)

# One-sided junction with flat quasi-Fermi levels across the layer.
# The parabolic potential leaves out mobile charge, which would shift
# the active widths by up to a few percent.
V_built = kT*np.log(NA*ND/ni**2)
V_total = V_built+reverse_bias
W = np.sqrt(2*eps*V_total/(q*NA))
peak_field = q*NA*W/eps
thermal_length = W*np.sqrt(kT/V_total)
x = np.linspace(0, W, 100001)
band_bending = V_total*(x/W)**2
p_layer = NA*np.exp(-band_bending/kT)
n_layer = ni**2*np.exp(-reverse_bias/kT)/p_layer
J_gen, active_width = [], []
for E in energies:
    generated = -trapezoid(net_rate(n_layer, p_layer, E), x)
    width_quad = generated*tau_g_rates(E)/ni
    tg = tau_g_formula(E)
    bend_p = max(0.0, kT*np.log(NA*tau_n0/(ni*tg)))
    bend_n = V_total-max(0.0, kT*np.log(ND*tau_p0/(ni*tg)))
    width_formula = W*(np.sqrt(bend_n/V_total)-np.sqrt(bend_p/V_total))
    # Sharp edges replace boundaries smeared over a thermal length.
    assert abs(width_quad-width_formula) < thermal_length
    if abs(E) < 0.25:
        assert np.isclose(width_quad, width_formula, rtol=0.03)
    J_gen.append(q*generated)
    active_width.append(width_quad)
J_gen = np.array(J_gen)

# Thick-base diffusion current against a finite-difference solution.
Dn = mobility_n*kT
J_diff = q*n0*np.sqrt(Dn/tau_r_formula(energies))
for index in (3, 6):
    E = energies[index]
    tau_base = -n0/net_rate(0.0, p0, E)
    length = np.sqrt(Dn*tau_base)
    points = 4001
    z = np.linspace(0, 12*length, points)
    dz = z[1]-z[0]
    size = points-2
    bands = np.zeros((3, size))
    bands[0, 1:] = -1
    bands[1] = 2+dz**2/(Dn*tau_base)
    bands[2, :-1] = -1
    source = np.full(size, n0*dz**2/(Dn*tau_base))
    source[-1] += n0
    inside = solve_banded((1, 1), bands, source)
    density = np.concatenate(([0.0], inside, [n0]))
    initial_slope = (-3*density[0]+4*density[1]-density[2])/(2*dz)
    assert np.isclose(q*Dn*initial_slope, J_diff[index], rtol=1e-3)

# Sizes of effects omitted from the basic model, with the peak field
# taken from the depletion approximation. Electrons spilling over from
# the n+ side raise the field right at the junction above that value.
# The Poole-Frenkel estimates are for a singly charged centre.
field_SI = peak_field*100
eps_SI = eps_r*const.epsilon_0
PF_lowering = np.sqrt(q*field_SI/(np.pi*eps_SI))
PF_peak = np.exp(PF_lowering/kT)
PF_mean = quad(lambda s: np.exp(PF_lowering*np.sqrt(s)/kT), 0, 1)[0]
tunnel_K = (4/3*np.sqrt(2*tunnel_mass*const.m_e)*(kT*q)**1.5
            / (q*const.hbar*field_SI))
tunnel_gain = 1+quad(lambda u: np.exp(u-tunnel_K*u**1.5),
                     0, gap/(2*kT))[0]
free_density = J_gen[3]/(q*v_sat)
T_hot = T+10
ni_ratio = (T_hot/T)**1.5*np.exp(
    -gap*q/(2*const.k)*(1/T_hot-1/T))
surface_equivalent = J_gen[3]/(q*ni)

print(f"Temperature {T:.0f} K; kT {kT*1000:.2f} meV")
print(f"ni {ni:.1e} cm^-3; NA {NA:.1e} cm^-3; ND {ND:.1e} cm^-3")
print(f"Nt {Nt:.1e} cm^-3; cn {cn:.1e}, cp {cp:.1e} cm^3/s")
print(f"tau_n0 {tau_n0*1e6:.1f} us; tau_p0 {tau_p0*1e6:.1f} us")
print(f"Gap {gap:.2f} eV; Nc {Nc:.1e}, Nv {Nv:.1e} cm^-3")
print(f"Ei minus midgap {Ei_shift*1000:.2f} meV")
print(f"Relative permittivity {eps_r:.1f}; reverse bias {reverse_bias:.1f} V")
print(f"Electron mobility {mobility_n:.0f} cm^2/Vs; Dn {Dn:.2f} cm^2/s")
print(f"Built-in voltage {V_built:.3f} V; depletion width {W*1e4:.3f} um")
print("Columns: E-Ei [eV], tau_g [us], tau_r from decay [us]")
for E, lifetime in zip(energies, decay):
    print(f"  {E:+.1f}  {tau_g_rates(E)*1e6:.4g}  {lifetime*1e6:.2f}")
print("Columns: E-Ei [eV], active width [um], Jgen, Jdiff [pA/cm^2]")
for E, width, jg, jd in zip(energies, active_width, J_gen, J_diff):
    print(f"  {E:+.1f}  {width*1e4:.3f}  {jg*1e12:.4g}  {jd*1e12:.3f}")
print(f"tau_g growth, 0 to +0.2 eV: factor {tau_g_rates(.2)/tau_g_rates(0):.1f}")
print(f"tau_r growth, 0 to +0.2 eV: factor {decay[5]/decay[3]:.4f}")
print(f"Largest tau_r formula error {decay_error*100:.3f} %")
print(f"tau_g minimum {minimum.fun*1e6:.2f} us at {minimum.x*1000:.2f} meV")
print(f"Slope kT*dln(tau_g)/dE at +0.2 eV: {slope:.6f}")
print(f"tau_r doubles at {double_down:+.4f} and {double_up:+.4f} eV")
for E in (0.0, 0.2):
    en, ep, _ = emission(E)
    print(f"Emission times at {E:.1f} eV: e {1e3/en:.4g}, h {1e3/ep:.4g} ms")
print(f"Midgap-model diffusion length {np.sqrt(Dn*decay[3])*1e4:.1f} um")
print(f"Depletion-approximation peak field {peak_field/1e6:.4f} MV/cm")
print(f"Rough breakdown field {breakdown_field/1e6:.2f} MV/cm")
print(f"Peak/breakdown field ratio {peak_field/breakdown_field:.3f}")
print(f"Poole-Frenkel lowering at peak {PF_lowering*1000:.1f} meV")
print(f"Poole-Frenkel emission gain: peak {PF_peak:.2f}, mean {PF_mean:.2f}")
print(f"Tunnelling mass {tunnel_mass:.2f} m_e; peak gain {tunnel_gain:.2f}")
print(f"Free carriers/ni at E=0, v={v_sat:.0e} cm/s: {free_density/ni:.2e}")
print(f"Trap/doping ratio {Nt/NA:.1e}; ND/Nc {ND/Nc:.3f}")
print(f"Radiative lifetime {1e6/(B_rad*p0):.3g} us (B={B_rad:.0e} cm^3/s)")
print(f"Auger lifetime {1e6/(C_auger*p0**2):.3g} us (C={C_auger:.0e} cm^6/s)")
print(f"Surface velocity equal to bulk Jgen, E=0: {surface_equivalent:.3f} cm/s")
print(f"ni factor for a 10 K rise: {ni_ratio:.3f}")
print("verified")
```

Running it gives:

```
Temperature 300 K; kT 25.85 meV
ni 1.0e+10 cm^-3; NA 1.0e+15 cm^-3; ND 1.0e+18 cm^-3
Nt 1.0e+12 cm^-3; cn 1.0e-08, cp 2.5e-09 cm^3/s
tau_n0 100.0 us; tau_p0 400.0 us
Gap 1.12 eV; Nc 3.0e+19, Nv 2.0e+19 cm^-3
Ei minus midgap -5.24 meV
Relative permittivity 11.7; reverse bias 5.0 V
Electron mobility 1350 cm^2/Vs; Dn 34.90 cm^2/s
Built-in voltage 0.774 V; depletion width 2.732 um
Columns: E-Ei [eV], tau_g [us], tau_r from decay [us]
  -0.3  1.096e+07  209.59
  -0.2  2.29e+05  102.29
  -0.1  4794  100.05
  +0.0  500  100.01
  +0.1  1.914e+04  100.19
  +0.2  9.16e+05  109.19
  +0.3  4.384e+07  538.69
Columns: E-Ei [eV], active width [um], Jgen, Jdiff [pA/cm^2]
  -0.3  2.589  0.03786  6.538
  -0.2  2.315  1.619  9.359
  -0.1  2.132  71.24  9.463
  +0.0  2.046  655.6  9.465
  +0.1  2.190  18.33  9.456
  +0.2  2.403  0.4203  9.059
  +0.3  2.659  0.009717  4.079
tau_g growth, 0 to +0.2 eV: factor 1832.1
tau_r growth, 0 to +0.2 eV: factor 1.0919
Largest tau_r formula error 0.061 %
tau_g minimum 400.00 us at -17.92 meV
Slope kT*dln(tau_g)/dE at +0.2 eV: 1.000000
tau_r doubles at -0.2976 and +0.2617 eV
Emission times at 0.0 eV: e 10, h 40 ms
Emission times at 0.2 eV: e 0.004367, h 9.16e+04 ms
Midgap-model diffusion length 590.8 um
Depletion-approximation peak field 0.0423 MV/cm
Rough breakdown field 0.30 MV/cm
Peak/breakdown field ratio 0.141
Poole-Frenkel lowering at peak 45.6 meV
Poole-Frenkel emission gain: peak 5.84, mean 3.51
Tunnelling mass 0.25 m_e; peak gain 1.56
Free carriers/ni at E=0, v=1e+07 cm/s: 4.09e-08
Trap/doping ratio 1.0e-03; ND/Nc 0.033
Radiative lifetime 2e+05 us (B=5e-15 cm^3/s)
Auger lifetime 1e+06 us (C=1e-30 cm^6/s)
Surface velocity equal to bulk Jgen, E=0: 0.409 cm/s
ni factor for a 10 K rise: 2.113
verified
```
